# Sheet resistance and layer-equivalent resistivity of doped graphene: verification in Python

```python
"""Graphene sheet resistance and layer-equivalent resistivity.

Result under test: R_s = 1/(n e mu), rho = R_s d, which give 62 ohm per
square and 2.1 microohm cm for n = 1e13 cm^-2, mu = 1e4 cm^2/(V s).
n: sheet carrier density, mu: mobility, d: interlayer spacing,
v_f: Dirac velocity, k_f: Fermi wavenumber, mfp: mean free path.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

e, h, hbar, kb = const.e, const.h, const.hbar, const.k

# Inputs: material parameters are rough typical values.
n = 1e13 * 1e4
mu = 1e4 * 1e-4
d = 0.335e-9
v_f = 1.0e6
width, length = 100e-9, 10e-6
t_room, t_hot = 300.0, 378.0
deformation = 18.0 * e
v_sound = 2.0e4
lattice = 0.246e-9
rho_copper = 1.7e-8
current_density = 2e6 * 1e4

# Main results and Fermi-surface quantities.
sigma = n * e * mu
r_sheet = 1 / sigma
rho = r_sheet * d
k_f = np.sqrt(np.pi * n)
e_f = hbar * v_f * k_f
tau = mu * hbar * k_f / (e * v_f)
mfp = hbar * k_f * mu / e
r_line = r_sheet * length / width
assert round(r_sheet) == 62
assert round(rho * 1e8, 1) == 2.1

# Count occupied k points in a periodic square, four states per point.
box = 2e-6
m = np.arange(-250, 251)
mx, my = np.meshgrid(m, m)
points = np.count_nonzero((2 * np.pi / box)**2 * (mx**2 + my**2) <= k_f**2)
assert abs(4 * points / box**2 / n - 1) < 0.005  # finite-box count

# Current of a Fermi disk displaced by an electric field.
field_test = 0.01 * hbar * k_f / (e * tau)
shift = e * field_test * tau / hbar
theta = np.linspace(0, 2 * np.pi, 4000, endpoint=False)
radius = shift * np.cos(theta) + np.sqrt(k_f**2 - (shift * np.sin(theta))**2)
disk_integral = np.mean(np.cos(theta) * radius**2 / 2) * 2 * np.pi
disk_current = 4 * e * v_f * disk_integral / (2 * np.pi)**2
assert abs(disk_current / (sigma * field_test) - 1) < 1e-4

# Einstein relation, density of states from a finite difference.
def density_at_energy(energy):
    return 4 * np.pi * (energy / (hbar * v_f))**2 / (2 * np.pi)**2


step = 1e-4 * e_f
dos = (density_at_energy(e_f + step) - density_at_energy(e_f - step)) / (2 * step)
assert abs(e**2 * dos * v_f * mfp / 2 / sigma - 1) < 1e-6


# Resistor network of a layered strip with all layers contacted at the ends.
def stack_resistance(densities, segments=20):
    layers, inner = len(densities), segments - 1
    matrix = np.zeros((layers * inner, layers * inner))
    source = np.zeros(layers * inner)
    g_plane = np.array(densities) * e * mu * width * segments / length
    g_between = 0.3 * g_plane.max()
    for a in range(layers):
        for j in range(inner):
            row = a * inner + j
            matrix[row, row] += 2 * g_plane[a]
            if j > 0:
                matrix[row, row - 1] -= g_plane[a]
            else:
                source[row] += g_plane[a]  # left contact at one volt
            if j < inner - 1:
                matrix[row, row + 1] -= g_plane[a]
            for b in (a - 1, a + 1):
                if 0 <= b < layers:
                    matrix[row, row] += g_between
                    matrix[row, b * inner + j] -= g_between
    volts = np.linalg.solve(matrix, source).reshape(layers, inner)
    return 1 / np.sum(g_plane * (1 - volts[:, 0]))


n_layers = 4
area_factor = width * n_layers * d / length
rho_full_stack = stack_resistance([n] * n_layers) * area_factor
shares = np.array([0.70, 0.20, 0.07, 0.03])
r_shared = stack_resistance(n * shares)
rho_shared = r_shared * area_factor
assert abs(rho_full_stack / rho - 1) < 1e-8
assert abs(r_shared / r_line - 1) < 1e-8
assert abs(rho_shared / (n_layers * rho) - 1) < 1e-8

# Ballistic minimum, checked by counting transverse modes of a wide strip.
r_ballistic = h / (4 * e**2) * np.pi / (k_f * width)
wide = 100e-6
mode_number = np.arange(-20000, 20001)
modes = np.count_nonzero(np.abs(2 * np.pi * mode_number / wide) < k_f)
r_counted = h / (4 * e**2 * modes)
assert abs(r_counted / (r_ballistic * width / wide) - 1) < 1e-3


# Conductivity factor for completely diffuse edges, assuming that each
# collision inside the sheet randomises the direction of motion.
def edge_factor(strip_width):
    def integrand(angle):
        s = mfp * np.sin(angle) / strip_width
        if s < 1e-12:
            return np.cos(angle)**2
        return np.cos(angle)**2 * (1 + s * np.expm1(-1 / s))
    return 4 / np.pi * quad(integrand, 0, np.pi / 2, epsabs=1e-10)[0]


rng = np.random.default_rng(12)
samples = 1_000_000


def edge_factor_random(strip_width):
    y = rng.random(samples) * strip_width
    angle = rng.random(samples) * 2 * np.pi
    sine = np.sin(angle)
    to_edge = np.where(sine > 0, strip_width - y, y) / np.maximum(abs(sine), 1e-15)
    path = np.minimum(rng.exponential(mfp, samples), to_edge)
    return 2 * np.mean(np.cos(angle)**2 * path) / mfp


wide_line = 1e-6
factor_line, factor_wide = edge_factor(width), edge_factor(wide_line)
for w, factor in ((width, factor_line), (wide_line, factor_wide)):
    assert abs(edge_factor_random(w) / factor - 1) < 0.015  # sampling noise

# Acoustic phonons: classical formula against the Bose-occupation integral.
mass_density = 2 * 12 * const.atomic_mass / (lattice**2 * np.sqrt(3) / 2)


def phonon_sheet_resistance(temp):
    return (np.pi * deformation**2 * kb * temp
            / (4 * e**2 * hbar * mass_density * v_sound**2 * v_f**2))


def phonon_golden_rule(temp):
    def integrand(angle):
        q = 2 * k_f * np.sin(angle / 2)
        omega = v_sound * q
        coupling = deformation**2 * hbar * q**2 / (2 * mass_density * omega)
        occupation = 1 / np.tanh(hbar * omega / (2 * kb * temp))
        overlap = (1 + np.cos(angle)) / 2
        return coupling * occupation * overlap * (1 - np.cos(angle)) / 1e-50
    integral = 2 * 1e-50 * quad(integrand, 0, np.pi)[0]
    rate = 2 * np.pi / hbar * k_f / (hbar * v_f) * integral / (2 * np.pi)**2
    return hbar * k_f * rate / (n * e**2 * v_f)


r_phonon = phonon_sheet_resistance(t_room)
r_phonon_hot = phonon_sheet_resistance(t_hot)
for temp in (t_room, t_hot):
    # Bose occupation with elastic scattering raises R_s by about 1 percent;
    # including the energy exchanged with phonons would lower it instead.
    assert abs(phonon_golden_rule(temp) / phonon_sheet_resistance(temp) - 1) < 0.03
assert r_phonon < r_sheet
r_sheet_hot = r_sheet + r_phonon_hot - r_phonon
mu_phonon_limit = 1 / (n * e * r_phonon)


# Thermal carriers; eta is chemical potential divided by kT.
def thermal_density(eta, temp):
    top = max(eta, 0) + 40
    integral = quad(lambda x: x * expit(eta - x), 0, top,
                    points=[max(eta, 0.5)], epsabs=0, epsrel=1e-10)[0]
    return 2 / np.pi * (kb * temp / (hbar * v_f))**2 * integral


def boltzmann_conductivity(eta, temp):
    thermal = kb * temp

    def integrand(x):
        states = 2 * abs(x) * thermal / (np.pi * (hbar * v_f)**2)
        lifetime = mu * abs(x) * thermal / (e * v_f**2)
        return states * lifetime * expit(x - eta) * expit(eta - x) / 1e20
    return e**2 * v_f**2 / 2 * 1e20 * quad(
        integrand, eta - 40, eta + 40, points=[eta], epsabs=0, epsrel=1e-9)[0]


eta_hot = brentq(lambda x: (thermal_density(x, t_hot)
                           - thermal_density(-x, t_hot)) / n - 1, 1, 30)
minority = thermal_density(-eta_hot, t_hot)
for eta in (1.0, eta_hot):
    carriers = thermal_density(eta, t_hot) + thermal_density(-eta, t_hot)
    assert abs(boltzmann_conductivity(eta, t_hot) / (e * mu * carriers) - 1) < 1e-6

field = current_density * rho
drift = mu * field

print(f"density n = {n:.3e} m^-2")
print(f"mobility mu = {mu:.3f} m^2/(V s)")
print(f"elementary charge = {e:.6e} C")
print(f"layer spacing d = {d*1e9:.3f} nm")
print(f"sheet conductance = {sigma:.6f} S")
print(f"sheet resistance = {r_sheet:.2f} ohm per square")
print(f"layer resistivity = {rho:.3e} ohm m")
print(f"layer resistivity = {rho*1e8:.3f} microohm cm")
print(f"rough copper resistivity = {rho_copper*1e8:.1f} microohm cm")
print(f"graphene/copper resistivity ratio = {rho/rho_copper:.2f}")
print(f"copper thickness of equal R_s = {rho_copper/r_sheet*1e9:.2f} nm")
print(f"line width = {width*1e9:.0f} nm")
print(f"line length = {length*1e6:.0f} micrometre")
print(f"squares in line = {length/width:.0f}")
print(f"ideal line resistance = {r_line:.0f} ohm")
print(f"layers in test stack = {n_layers}")
print(f"full-density stack rho = {rho_full_stack*1e8:.3f} microohm cm")
print("charge shares in layers =", shares)
print(f"shared-charge line resistance = {r_shared:.0f} ohm")
print(f"shared-charge stack rho = {rho_shared*1e8:.2f} microohm cm")
print(f"rough Dirac velocity = {v_f:.1e} m/s")
print(f"Fermi wavenumber = {k_f:.3e} m^-1")
print(f"Fermi energy = {e_f/e:.3f} eV")
print(f"scattering time = {tau*1e12:.3f} ps")
print(f"mean free path = {mfp*1e9:.0f} nm")
print(f"mode estimate k_F W/pi = {k_f*width/np.pi:.1f}")
print(f"ballistic minimum of line = {r_ballistic:.0f} ohm")
print(f"ballistic/ideal resistance = {100*r_ballistic/r_line:.1f} percent")
print(f"edge factor, 100 nm line = {factor_line:.3f}")
print(f"edge factor, 1000 nm line = {factor_wide:.3f}")
print(f"line resistance, diffuse edges = {r_line/factor_line:.0f} ohm")
print(f"line rho, diffuse edges = {rho/factor_line*1e8:.2f} microohm cm")
print(f"rough deformation potential = {deformation/e:.0f} eV")
print(f"rough sound speed = {v_sound:.1e} m/s")
print(f"lattice constant = {lattice*1e9:.3f} nm")
print(f"sheet mass density = {mass_density:.2e} kg/m^2")
print(f"acoustic phonon R_s at {t_room:.0f} K = {r_phonon:.1f} ohm")
print(f"acoustic mobility limit = {mu_phonon_limit*1e4:.0f} cm^2/(V s)")
print(f"acoustic phonon R_s at {t_hot:.0f} K = {r_phonon_hot:.1f} ohm")
print(f"R_s with only acoustic phonon rise at {t_hot:.0f} K = {r_sheet_hot:.1f} ohm per square")
print(f"thermal energy at {t_hot:.0f} K = {kb*t_hot/e:.4f} eV")
print(f"minority fraction at {t_hot:.0f} K = {minority/n:.1e}")
print(f"equivalent current density = {current_density/1e10:.1f} MA/cm^2")
print(f"field at that current = {field:.0f} V/m")
print(f"drift speed = {drift:.0f} m/s")
print(f"drift/Dirac speed = {drift/v_f:.1e}")
print("all assertions hold")
```

Printed output:

```
density n = 1.000e+17 m^-2
mobility mu = 1.000 m^2/(V s)
elementary charge = 1.602177e-19 C
layer spacing d = 0.335 nm
sheet conductance = 0.016022 S
sheet resistance = 62.42 ohm per square
layer resistivity = 2.091e-08 ohm m
layer resistivity = 2.091 microohm cm
rough copper resistivity = 1.7 microohm cm
graphene/copper resistivity ratio = 1.23
copper thickness of equal R_s = 0.27 nm
line width = 100 nm
line length = 10 micrometre
squares in line = 100
ideal line resistance = 6242 ohm
layers in test stack = 4
full-density stack rho = 2.091 microohm cm
charge shares in layers = [0.7  0.2  0.07 0.03]
shared-charge line resistance = 6242 ohm
shared-charge stack rho = 8.36 microohm cm
rough Dirac velocity = 1.0e+06 m/s
Fermi wavenumber = 5.605e+08 m^-1
Fermi energy = 0.369 eV
scattering time = 0.369 ps
mean free path = 369 nm
mode estimate k_F W/pi = 17.8
ballistic minimum of line = 362 ohm
ballistic/ideal resistance = 5.8 percent
edge factor, 100 nm line = 0.354
edge factor, 1000 nm line = 0.846
line resistance, diffuse edges = 17635 ohm
line rho, diffuse edges = 5.91 microohm cm
rough deformation potential = 18 eV
rough sound speed = 2.0e+04 m/s
lattice constant = 0.246 nm
sheet mass density = 7.60e-07 kg/m^2
acoustic phonon R_s at 300 K = 32.9 ohm
acoustic mobility limit = 18995 cm^2/(V s)
acoustic phonon R_s at 378 K = 41.4 ohm
R_s with only acoustic phonon rise at 378 K = 71.0 ohm per square
thermal energy at 378 K = 0.0326 eV
minority fraction at 378 K = 2.2e-07
equivalent current density = 2.0 MA/cm^2
field at that current = 418 V/m
drift speed = 418 m/s
drift/Dirac speed = 4.2e-04
all assertions hold
```
